**Product ground states and correlations of the anisotropic XY ring**

The program tests that the ring with coupling \(J\), anisotropy \(\gamma\) and reduced field \(h\) has two degenerate product ground states on \(h^2+\gamma^2=1\) with \(0<\gamma\le1\) and \(h\ge0\), tilted from the field axis by \(\pm\theta\) with \(\cos\theta=\sqrt{(1-\gamma)/(1+\gamma)}\). Exact diagonalization of ten sites at three points of the circle asserts the energy, the twofold degeneracy, the product eigenstates and the gap formula. At two fields off the circle it asserts that the doublet splits and that the Wick formula for the connected correlation \(C(r)\) of \(Z_0\) and \(Z_r\) agrees with the exact ground state of the even sector. For the infinite chain, high-precision momentum sums are compared with the closed form on the circle, the moment integrals outside it and the asymptotic laws on both sides. The assertions at \(\gamma=0.6\) include positive, decreasing \(C(r)\) for \(r=1\) to \(40\) at \(h=0.9\) and \(1.1\), and both signs at \(h=0.6\). The output shows a tilt of 60 degrees at \(h=0.8\), where \(C(r)\) vanishes to rounding. At \(h=0.6\) the correlation changes sign repeatedly, with a predicted period of 4.35 sites.

## Numerical check

```python
# Result under test: the ring
#   H = -J sum_j [ (1+gamma)/2 X_j X_j+1 + (1-gamma)/2 Y_j Y_j+1 + h Z_j ]
# has, on h^2 + gamma^2 = 1 with 0 < gamma <= 1 and h >= 0,
# exactly two ground states, spanned by uniform
# product states tilted by +-theta from z, cos(theta) = sqrt((1-gamma)/(1+gamma)).
# The circle separates oscillating from monotonic connected ZZ correlations.
# J: coupling energy, gamma: anisotropy, h: reduced field, X, Y, Z: Pauli matrices.
# g_r = i<B_j A_j+r>: Majorana correlation; C(r) = <Z_0 Z_r> - <Z>^2.
# Energies are in units of J until the worked example.
import numpy as np
import scipy.sparse as sp
from scipy.integrate import quad
from scipy import constants as const
import mpmath as mp

N = 10
PAULI_X = np.array([[0, 1], [1, 0]], dtype=complex)
PAULI_Y = np.array([[0, -1j], [1j, 0]])
PAULI_Z = np.diag([1.0, -1.0]).astype(complex)


def site_operator(pauli, site):
    left = sp.identity(2**site)
    right = sp.identity(2**(N - site - 1))
    return sp.kron(sp.kron(left, pauli), right, format="csr")


X = [site_operator(PAULI_X, j) for j in range(N)]
Y = [site_operator(PAULI_Y, j) for j in range(N)]
Z = [site_operator(PAULI_Z, j) for j in range(N)]
SUM_XX = sum(X[j] @ X[(j + 1) % N] for j in range(N)).toarray().real
SUM_YY = sum(Y[j] @ Y[(j + 1) % N] for j in range(N)).toarray().real
Z_DIAGONALS = [op.diagonal().real for op in Z]
SUM_Z = np.diag(sum(Z_DIAGONALS))
PARITY = np.prod(Z_DIAGONALS, axis=0)


def ring_hamiltonian(gamma, h):
    return -((1 + gamma) / 2 * SUM_XX + (1 - gamma) / 2 * SUM_YY + h * SUM_Z)


def product_state(theta):
    site = np.array([np.cos(theta / 2), np.sin(theta / 2)])
    state = np.array([1.0])
    for _ in range(N):
        state = np.kron(state, site)
    return state


def tilt_angle(gamma):
    return np.arccos(np.sqrt((1 - gamma) / (1 + gamma)))


# --- exact diagonalization on the circle: energy, degeneracy, states, gap ---
levels_on_circle = {}
for gamma in (0.25, 0.6, 0.9):
    h = np.sqrt(1 - gamma**2)
    theta = tilt_angle(gamma)
    ham = ring_hamiltonian(gamma, h)
    levels = np.linalg.eigvalsh(ham)
    levels_on_circle[gamma] = levels
    assert np.allclose(levels[:2], -N, atol=1e-10)
    gap_formula = 4 * (1 - h * np.cos(np.pi / N))
    assert abs(levels[2] - levels[0] - gap_formula) < 1e-9
    for sign in (1, -1):
        state = product_state(sign * theta)
        assert np.linalg.norm(ham @ state + N * state) < 1e-10
    overlap = product_state(theta) @ product_state(-theta)
    assert abs(overlap - np.cos(theta)**N) < 1e-12

# --- two fields off the circle: doublet splits; Wick formula against exact states ---
GAMMA = 0.6
splitting = {}
residual_off = {}
even = np.where(PARITY > 0)[0]
odd = np.where(PARITY < 0)[0]
for h in (0.6, 0.9):
    ham = ring_hamiltonian(GAMMA, h)
    even_levels, even_states = np.linalg.eigh(ham[np.ix_(even, even)])
    odd_levels = np.linalg.eigvalsh(ham[np.ix_(odd, odd)])
    splitting[h] = odd_levels[0] - even_levels[0]
    assert abs(splitting[h]) > 1e-6
    trial = product_state(tilt_angle(GAMMA))
    residual_off[h] = np.linalg.norm(ham @ trial - (trial @ ham @ trial) * trial)
    assert residual_off[h] > 1e-2
    weights = even_states[:, 0]**2
    momenta = (2 * np.arange(N) + 1) * np.pi / N
    symbol = h - np.cos(momenta) - 1j * GAMMA * np.sin(momenta)
    symbol = symbol / abs(symbol)
    for r in range(1, 6):
        z0, zr = Z_DIAGONALS[0][even], Z_DIAGONALS[r][even]
        exact = weights @ (z0 * zr) - (weights @ z0) * (weights @ zr)
        g_plus = np.mean(symbol * np.exp(-1j * momenta * r)).real
        g_minus = np.mean(symbol * np.exp(1j * momenta * r)).real
        assert abs(exact + g_plus * g_minus) < 1e-10

# --- infinite chain: high-precision momentum quadrature ---
mp.mp.dps = 50
POINTS = 512
COS = [mp.cos(2 * mp.pi * n / POINTS) for n in range(POINTS)]
SIN = [mp.sin(2 * mp.pi * n / POINTS) for n in range(POINTS)]


def majorana_correlations(gamma_text, h_text, distances):
    gamma, h = mp.mpf(gamma_text), mp.mpf(h_text)
    real_part, imag_part = [], []
    for c, s in zip(COS, SIN):
        a, b = h - c, -gamma * s
        size = mp.sqrt(a * a + b * b)
        real_part.append(a / size)
        imag_part.append(b / size)
    result = {}
    for r in distances:
        cos_r = [COS[(n * r) % POINTS] for n in range(POINTS)]
        sin_r = [SIN[(n * r) % POINTS] for n in range(POINTS)]
        total = mp.fdot(real_part, cos_r) + mp.fdot(imag_part, sin_r)
        result[r] = total / POINTS
    return result


positive = list(range(1, 41)) + [60, 120]
window_near, window_far = range(51, 61), range(111, 121)
inside_r = sorted(set(positive) | set(window_near) | set(window_far))


def both_signs(distances):
    return [0] + list(distances) + [-r for r in distances]


g_in = majorana_correlations("0.6", "0.6", both_signs(inside_r))
g_on = majorana_correlations("0.6", "0.8", both_signs(range(1, 13)))
g_out = majorana_correlations("0.6", "0.9", both_signs(positive))
g_high = majorana_correlations("0.6", "1.1", both_signs(positive))


def connected_zz(g, r):
    return -g[r] * g[-r]


# on the circle
lam = np.cos(tilt_angle(GAMMA))
assert abs(float(g_on[0]) - lam) < 1e-14
for r in range(1, 13):
    assert abs(g_on[-r]) < mp.mpf(10)**(-30)
    assert abs(float(g_on[r]) + (1 - lam**2) * lam**(r - 1)) < 1e-14
largest_on = max(abs(connected_zz(g_on, r)) for r in range(1, 13))
xx_on = []
for r in range(1, 9):
    matrix = [[-float(g_on[b - a + 1]) for b in range(r)] for a in range(r)]
    xx_on.append(np.linalg.det(np.array(matrix)))
assert np.allclose(xx_on, 1 - lam**2, atol=1e-12)


# outside the circle: positive moments, monotonic decay, asymptotic law
def roots(gamma, h):
    root = np.sqrt(complex(h * h + gamma * gamma - 1))
    return (h + root) / (1 + gamma), (h - root) / (1 + gamma)


decay_base = {}
ratio_120 = {}
for h, g in ((0.9, g_out), (1.1, g_high)):
    upper, lower = (value.real for value in roots(GAMMA, h))
    top = upper if h < 1 else 1 / upper
    decay_base[h] = top
    middle, half = (top + lower) / 2, (top - lower) / 2
    for r in range(1, 7):
        def moment_minus(t):
            x = middle + half * np.cos(t)
            if h < 1:
                denominator = np.sqrt((1 - top * x) * (1 - lower * x))
                return x**(r - 1) * (half * np.sin(t))**2 / denominator
            return x**(r - 1) * (x - lower) * np.sqrt((1 - top * x) / (1 - lower * x))

        def moment_plus(t):
            x = middle + half * np.cos(t)
            if h < 1:
                return x**(r - 1) * np.sqrt((1 - top * x) * (1 - lower * x))
            return x**(r - 1) * (top - x) * np.sqrt((1 - lower * x) / (1 - top * x))

        assert abs(quad(moment_minus, 0, np.pi)[0] / np.pi - float(g[-r])) < 1e-9
        assert abs(quad(moment_plus, 0, np.pi)[0] / np.pi + float(g[r])) < 1e-9
    values = [connected_zz(g, r) for r in range(1, 41)]
    assert all(v > 0 for v in values)
    assert all(b < a for a, b in zip(values, values[1:]))
    ratio = {r: float(connected_zz(g, r) * 2 * mp.pi * r**2 / mp.mpf(top)**(2 * r))
             for r in (60, 120)}
    ratio_120[h] = ratio[120]
    # corrections fall as 1/r, so the error must shrink with distance
    assert abs(ratio[120] - 1) < 0.1
    assert abs(ratio[120] - 1) < 0.8 * abs(ratio[60] - 1)

# inside the circle: oscillation with the predicted wave number and phase
rho = np.sqrt((1 - GAMMA) / (1 + GAMMA))
q = np.arccos(0.6 / np.sqrt(1 - GAMMA**2))
upper_in = roots(GAMMA, 0.6)[0]
assert abs(upper_in - rho * np.exp(1j * q)) < 1e-12
alpha = np.angle(1 - rho**2 * np.exp(2j * q))
offset = np.sin(q - alpha)
assert 0 < offset < 1


def scaled_inside(r):
    return float(connected_zz(g_in, r) * mp.pi * r**2 / mp.mpf(rho)**(2 * r))


def largest_error(window):
    return max(abs(scaled_inside(r) - np.cos(2 * q * r) + offset) for r in window)


error_near, error_far = largest_error(window_near), largest_error(window_far)
assert error_far < 0.1 and error_far < 0.75 * error_near
late_signs = [connected_zz(g_in, r) > 0 for r in range(21, 41)]
assert any(late_signs) and not all(late_signs)

# h = 0: zero at even distance, negative at odd distance
g_zero = majorana_correlations("0.6", "0", both_signs(range(1, 9)))
for r in range(1, 9):
    value = connected_zz(g_zero, r)
    assert abs(value) < mp.mpf(10)**(-30) if r % 2 == 0 else value < 0

# --- worked example in SI units ---
J = 2.0e-23
G_FACTOR = 2.0
h_circle = np.sqrt(1 - GAMMA**2)
theta = tilt_angle(GAMMA)
mu_B = const.physical_constants["Bohr magneton"][0]
field = 2 * J * h_circle / (G_FACTOR * mu_B)
gap = 4 * J * (1 - h_circle)
to_meV = 1e3 / const.e
bond = -((1 + GAMMA) / 2 * np.kron(PAULI_X, PAULI_X)
         + (1 - GAMMA) / 2 * np.kron(PAULI_Y, PAULI_Y)
         + h_circle / 2 * (np.kron(PAULI_Z, np.eye(2)) + np.kron(np.eye(2), PAULI_Z)))
bond_levels = np.linalg.eigvalsh(bond)
assert np.allclose(bond_levels, [-1, -1, 1, 1], atol=1e-12)
assert abs(np.tan(theta / 2)**2 - (1 - h_circle) / GAMMA) < 1e-12


def row(g, last=8):
    return " ".join(f"{float(connected_zz(g, r)):.3e}" for r in range(1, last + 1))


print(f"coupling J = {J:.3e} J")
print(f"anisotropy gamma = {GAMMA:.2f} (dimensionless)")
print(f"g-factor = {G_FACTOR:.1f} (dimensionless)")
print(f"Bohr magneton = {mu_B:.5e} J/T")
print(f"factorizing reduced field h = {h_circle:.4f} (dimensionless)")
print(f"factorizing magnetic field = {field:.4f} T")
print("bond levels on circle =", " ".join(f"{e:.4f}" for e in bond_levels), "(units of J)")
print(f"tan^2(theta/2) = {np.tan(theta / 2)**2:.6f} (dimensionless)")
print(f"tilt angle theta = {np.degrees(theta):.4f} degrees")
print(f"<Z> = cos(theta) = {np.cos(theta):.6f} (dimensionless)")
print(f"<X> = +-sin(theta) = +-{np.sin(theta):.6f} (dimensionless)")
print(f"ground energy per site = {-J:.4e} J = {-J * to_meV:.5f} meV")
print(f"infinite-ring gap above doublet = {gap:.4e} J = {gap * to_meV:.5f} meV")
print(f"ring size in diagonalization N = {N} sites")
lowest = levels_on_circle[GAMMA][:3]
print("lowest three ring levels, h=0.8 =", " ".join(f"{e:.8f}" for e in lowest), "(units of J)")
print(f"ring gap above doublet, h=0.8 = {lowest[2] - lowest[0]:.6f} (units of J)")
print(f"overlap of the two product states = {np.cos(theta)**N:.4e} (dimensionless)")
for h in (0.6, 0.9):
    print(f"odd minus even ground energy, h={h} = {splitting[h]:.4e} (units of J)")
    print(f"product-state residual norm, h={h} = {residual_off[h]:.4f} (units of J)")
print("C(r), r=1..8, h=0.6 (inside) =", row(g_in), "(dimensionless)")
print("C(r), r=1..8, h=0.9 (outside) =", row(g_out), "(dimensionless)")
print("C(r), r=1..8, h=1.1 (outside) =", row(g_high), "(dimensionless)")
print("largest |C(r)|, r=1..12, h=0.8 (on circle) =", mp.nstr(largest_on, 2), "(dimensionless)")
print(f"<X_0 X_r> on circle, r=1 and r=8 = {xx_on[0]:.6f} {xx_on[-1]:.6f} (dimensionless)")
print(f"inside h=0.6: rho = {rho:.4f} (dimensionless)")
print(f"inside h=0.6: q = {q:.5f} rad per site")
print(f"inside h=0.6: period pi/q = {np.pi / q:.4f} sites")
print(f"inside h=0.6: alpha = {alpha:.5f} rad")
print(f"inside h=0.6: offset sin(q-alpha) = {offset:.5f} (dimensionless)")
signs = "".join("+" if connected_zz(g_in, r) > 0 else "-" for r in range(1, 25))
print(f"inside h=0.6: signs of C(r), r=1..24 = {signs}")
print(f"inside: largest error of scaled law, r=51..60 = {error_near:.4f} (dimensionless)")
print(f"inside: largest error of scaled law, r=111..120 = {error_far:.4f} (dimensionless)")
for h in (0.9, 1.1):
    print(f"outside h={h}: decay base Lambda = {decay_base[h]:.5f} (dimensionless)")
    print(f"outside h={h}: C(120) / asymptotic law = {ratio_120[h]:.5f} (dimensionless)")
print("finished without a failed check")
```

It prints:

```
coupling J = 2.000e-23 J
anisotropy gamma = 0.60 (dimensionless)
g-factor = 2.0 (dimensionless)
Bohr magneton = 9.27401e-24 J/T
factorizing reduced field h = 0.8000 (dimensionless)
factorizing magnetic field = 1.7253 T
bond levels on circle = -1.0000 -1.0000 1.0000 1.0000 (units of J)
tan^2(theta/2) = 0.333333 (dimensionless)
tilt angle theta = 60.0000 degrees
<Z> = cos(theta) = 0.500000 (dimensionless)
<X> = +-sin(theta) = +-0.866025 (dimensionless)
ground energy per site = -2.0000e-23 J = -0.12483 meV
infinite-ring gap above doublet = 1.6000e-23 J = 0.09986 meV
ring size in diagonalization N = 10 sites
lowest three ring levels, h=0.8 = -10.00000000 -10.00000000 -9.04338085 (units of J)
ring gap above doublet, h=0.8 = 0.956619 (units of J)
overlap of the two product states = 9.7656e-04 (dimensionless)
odd minus even ground energy, h=0.6 = 1.6152e-04 (units of J)
product-state residual norm, h=0.6 = 0.5477 (units of J)
odd minus even ground energy, h=0.9 = 1.7481e-02 (units of J)
product-state residual norm, h=0.9 = 0.2739 (units of J)
C(r), r=1..8, h=0.6 (inside) = -5.433e-02 -7.841e-03 -5.828e-04 1.590e-06 -3.361e-06 -3.181e-06 -5.917e-07 -2.098e-08 (dimensionless)
C(r), r=1..8, h=0.9 (outside) = 3.363e-02 1.033e-02 3.708e-03 1.511e-03 6.771e-04 3.251e-04 1.642e-04 8.609e-05 (dimensionless)
C(r), r=1..8, h=1.1 (outside) = 8.346e-02 2.232e-02 7.539e-03 3.069e-03 1.428e-03 7.285e-04 3.957e-04 2.247e-04 (dimensionless)
largest |C(r)|, r=1..12, h=0.8 (on circle) = 3.1e-53 (dimensionless)
<X_0 X_r> on circle, r=1 and r=8 = 0.750000 0.750000 (dimensionless)
inside h=0.6: rho = 0.5000 (dimensionless)
inside h=0.6: q = 0.72273 rad per site
inside h=0.6: period pi/q = 4.3468 sites
inside h=0.6: alpha = -0.25066 rad
inside h=0.6: offset sin(q-alpha) = 0.82680 (dimensionless)
inside h=0.6: signs of C(r), r=1..24 = ---+----+---+---+----+--
inside: largest error of scaled law, r=51..60 = 0.0165 (dimensionless)
inside: largest error of scaled law, r=111..120 = 0.0091 (dimensionless)
outside h=0.9: decay base Lambda = 0.82019 (dimensionless)
outside h=0.9: C(120) / asymptotic law = 0.98211 (dimensionless)
outside h=1.1: decay base Lambda = 0.86254 (dimensionless)
outside h=1.1: C(120) / asymptotic law = 0.99295 (dimensionless)
finished without a failed check
```
